# Equal-index selection rule for subband transitions in an ideal N-layer film: a program that tests the result

```python
"""
Result under test: in an N-layer film with H_v = E_v + t_v A, H_c = E_c + t_c A
(A = nearest-neighbour matrix of an open chain) and an optical coupling p that is
local and equal on all layers, <c,m|P|v,n> = p delta_mn for any nonzero t_v, t_c.
n is the standing-wave number: the state n has n-1 sign changes across the film.
Energies in eV, lengths in nm, couplings in units of p.
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(7)


def chain(N):
    return np.eye(N, k=1) + np.eye(N, k=-1)


def sine_states(N):
    j = np.arange(1, N + 1)
    return np.sqrt(2 / (N + 1)) * np.sin(np.outer(j, j) * np.pi / (N + 1))


def solve_by_nodes(H):
    """Diagonalize and order the states by their number of sign changes."""
    energy, states = np.linalg.eigh(H)
    nodes = []
    for vector in states.T:
        signs = np.sign(vector[np.abs(vector) > 1e-9])
        nodes.append(int(np.sum(signs[1:] != signs[:-1])))
    assert sorted(nodes) == list(range(len(H)))
    order = np.argsort(nodes)
    return energy[order], states[:, order]


def film_coupling(Hv, Hc, D, X=None, vel_v=0.0, vel_c=0.0):
    """Elements <c,m|P|v,n> from the full two-band film.
    X = interband block of H, D = interband block of P.
    States are counted outward from the gap; for t_v > 0 > t_c this is n."""
    N = len(Hv)
    X = np.zeros((N, N)) if X is None else X
    energy, U = np.linalg.eigh(np.block([[Hv, X], [X.T, Hc]]))
    V, C = U[:, :N][:, ::-1], U[:, N:]
    P = np.block([[vel_v * np.eye(N), D.conj().T], [D, vel_c * np.eye(N)]])
    return C.T @ P @ V


def off_diagonal(M):
    return np.abs(M - np.diag(np.diag(M)))


# --- Selection rule and energies, random hoppings of either sign ---
worst_rule = 0.0
for N in range(2, 9):
    for trial in range(6):
        tv, tc = rng.uniform(0.1, 1.0, 2) * rng.choice([-1, 1], 2)
        ev, V = solve_by_nodes(tv * chain(N))
        ec, C = solve_by_nodes(1.9 * np.eye(N) + tc * chain(N))
        worst_rule = max(worst_rule, np.max(np.abs(np.abs(C.T @ V) - np.eye(N))))
        assert np.allclose(np.abs(V), np.abs(sine_states(N)), atol=1e-10)
        cosines = np.cos(np.arange(1, N + 1) * np.pi / (N + 1))
        assert np.allclose(ec - ev, 1.9 + 2 * (tc - tv) * cosines, atol=1e-10)
assert worst_rule < 1e-10

# --- Converse: unequal layer couplings must give forbidden elements ---
for N in (3, 4, 7):
    p_layer = rng.normal(size=N) + 1j * rng.normal(size=N)
    a, phi = np.linalg.eigh(chain(N))
    D_mn = phi.T @ np.diag(p_layer) @ phi
    weighted = np.sum(np.abs(D_mn) ** 2 * (a[:, None] - a[None, :]) ** 2)
    assert np.isclose(weighted, 2 * np.sum(np.abs(np.diff(p_layer)) ** 2))

# --- Worked example: rough values in the regime of few-layer black phosphorus ---
N, gap1, tv, tc, d = 4, 1.9, 0.3, -0.5, 0.53
A, I = chain(N), np.eye(N)
Hv, Hc = tv * A, gap1 * I + tc * A
phi = sine_states(N)
ev, V = solve_by_nodes(Hv)
ec, C = solve_by_nodes(Hc)
M0 = film_coupling(Hv, Hc, I)
assert np.allclose(np.abs(M0), I, atol=1e-10)

# Coupling of alternating sign: m = N + 1 - n
M_alt = film_coupling(Hv, Hc, np.diag((-1.0) ** np.arange(N)))
assert np.allclose(np.abs(M_alt), np.fliplr(I), atol=1e-10)

# Hoppings of equal sign: the band-edge transition joins n = 1 and n = N
ec_same, C_same = solve_by_nodes(gap1 * I + abs(tc) * A)
top_v, bottom_c = np.argmax(ev), np.argmin(ec_same)
edge_same = ec_same[bottom_c] - ev[top_v]
edge_strength_same = (C_same[:, bottom_c] @ V[:, top_v]) ** 2
bright_same = np.min(ec_same - ev)
assert (top_v, bottom_c) == (0, N - 1) and edge_strength_same < 1e-20
assert bright_same > edge_same + 0.1

# Finite in-plane k, with band mixing and symmetric interband hopping
k, speed, curve, w_sym = 0.2, 0.5, 0.25, 0.05
M_k = film_coupling(Hv - curve * k**2 * I, Hc + curve * k**2 * I, speed * I,
                    X=speed * k * I + w_sym * A,
                    vel_v=-2 * curve * k, vel_c=2 * curve * k)
assert np.max(off_diagonal(M_k)) < 1e-10
assert np.min(np.abs(np.diag(M_k))) > 0.1

# --- First-order formula for forbidden elements ---
a_n = 2 * np.cos(np.arange(1, N + 1) * np.pi / (N + 1))
difference = a_n[:, None] - a_n[None, :] + I  # I avoids division by zero on the diagonal


def first_order(Wv, Wc):
    return off_diagonal((phi.T @ Wc @ phi / tc - phi.T @ Wv @ phi / tv) / difference)


Wv, Wc = (1e-5 * np.diag(rng.normal(size=N)) for _ in range(2))
direct = off_diagonal(film_coupling(Hv + Wv, Hc + Wc, I))
estimate = first_order(Wv, Wc)
assert np.max(np.abs(direct - estimate)) < 1e-2 * np.max(estimate)

# --- Sizes of neglected effects (trial perturbations) ---
field = 1.0                                     # MV/cm inside the film
step = field * 1e8 * d * 1e-9                   # eV per layer
z = np.arange(N) - (N - 1) / 2
W_field = step * np.diag(z)
surface = np.zeros((N, N))
surface[0, 0] = surface[-1, -1] = 1.0
shift, dipole_loss, t2, w_anti, attraction = 0.05, 0.10, 0.03, 0.05, 0.10
second = np.eye(N, k=2) + np.eye(N, k=-2)
index = 3.5                                     # rough refractive index
photon = ec[1] - ev[0]
hc_eV_nm = const.h * const.c / const.e * 1e9
phase_step = 2 * np.pi * index * photon / hc_eV_nm * d

M_field = film_coupling(Hv + W_field, Hc + W_field, I)
M_surface = film_coupling(Hv + shift * surface, Hc + shift * surface, I)
effects = {
    "internal field": M_field,
    "surface-layer shift": M_surface,
    "weaker surface dipole": film_coupling(Hv, Hc, I - dipole_loss * surface),
    "2nd-neighbour hop, valence": film_coupling(Hv + t2 * second, Hc, I),
    "antisym. interband hop, zone centre only": film_coupling(
        Hv, Hc, I, X=w_anti * (np.eye(N, k=1) - np.eye(N, k=-1))),
    "phase of light, same photon energy for all transitions": film_coupling(Hv, Hc, np.diag(np.exp(1j * phase_step * z))),
}
# A mirror-symmetric perturbation mixes only indices of equal parity
odd_pairs = (np.add.outer(np.arange(N), np.arange(N)) % 2) == 1
assert np.max(np.abs(M_surface[odd_pairs])) < 1e-10
assert np.max(off_diagonal(M_surface)) > 1e-3
# Second-neighbour hopping in equal ratio in both bands keeps the rule
M_ratio = film_coupling(Hv + 0.1 * tv * second, Hc + 0.1 * tc * second, I)
assert np.max(off_diagonal(M_ratio)) < 1e-10


# Electron-hole attraction on the same layer, in-plane relative motion left out
def pair_brightness(U):
    H_pair = np.kron(Hc, I) - np.kron(I, Hv) - U * np.diag(I.ravel())
    energy, states = np.linalg.eigh(H_pair)
    bright = (I.ravel() @ states) ** 2
    weight = (np.kron(phi, phi).T @ states) ** 2
    label = np.argmax(weight, axis=0)
    assert np.min(np.max(weight, axis=0)) > 0.5 and len(set(label)) == N * N
    table = np.zeros(N * N)
    table[label] = bright
    return table.reshape(N, N)


assert np.max(off_diagonal(pair_brightness(0.0))) < 1e-10
pairs = pair_brightness(attraction)
thermal = const.k * 300 / const.e

# --- Output ---
print(f"largest deviation from the rule, N=2..8, random hoppings: {worst_rule:.1e}")
print(f"layers N = {N}, one-layer gap = {gap1} eV, spacing = {d} nm")
print(f"hoppings: t_v = {tv} eV, t_c = {tc} eV")
for n in range(N):
    print(f"n={n+1}: E_v = {ev[n]:.3f} eV, E_c = {ec[n]:.3f} eV, "
          f"E_nn = {ec[n]-ev[n]:.3f} eV, strength = {M0[n, n]**2:.3f} p^2")
print(f"forbidden v1->c2 energy = {ec[1]-ev[0]:.3f} eV")
print(f"forbidden v2->c1 energy = {ec[0]-ev[1]:.3f} eV")
for layers in range(1, 7):
    top = np.linalg.eigvalsh(tv * chain(layers))[-1]
    bottom = np.linalg.eigvalsh(gap1 * np.eye(layers) + tc * chain(layers))[0]
    print(f"lowest allowed energy, {layers} layer(s) = {bottom-top:.3f} eV")
print(f"thick-film limit of the gap = {gap1-2*(abs(tv)+abs(tc)):.3f} eV")
print(f"contrast t_c = {abs(tc)} eV: band-edge energy = {edge_same:.3f} eV (dark)")
print(f"contrast t_c = {abs(tc)} eV: lowest bright energy = {bright_same:.3f} eV")
print(f"trial field = {field} MV/cm, potential step = {step:.3f} eV per layer")
print(f"trial surface shift = {shift} eV, surface dipole loss = {dipole_loss:.0%}")
print(f"trial 2nd-neighbour hop = {t2} eV, antisym. interband hop = {w_anti} eV")
print(f"refractive index (rough) = {index}, phase step = {phase_step:.2e} rad per layer")
print("largest forbidden strength, in units of p^2:")
for name, M in effects.items():
    strength = off_diagonal(M) ** 2
    m, n = np.unravel_index(np.argmax(strength), strength.shape)
    print(f"  {name}: {strength[m, n]:.2e} (v{n+1}->c{m+1})")
print(f"field, v1->c2: direct = {M_field[1, 0]**2:.4f} p^2, "
      f"first order = {first_order(W_field, W_field)[1, 0]**2:.4f} p^2")
print(f"field, v1->c1: remaining strength = {M_field[0, 0]**2:.4f} p^2")
dark = off_diagonal(pairs)
m, n = np.unravel_index(np.argmax(dark), dark.shape)
print(f"same-layer electron-hole attraction (trial) = {attraction} eV")
print(f"  largest forbidden pair strength = {dark[m, n]:.2e} p^2 (v{n+1}->c{m+1})")
print(f"  strength of the v1->c1 pair = {pairs[0, 0]:.3f} p^2")
print(f"kT at 300 K = {thermal:.4f} eV, valence spacing E_v1-E_v2 = {ev[0]-ev[1]:.3f} eV")
print(f"thermal factor exp(-spacing/kT) = {np.exp(-(ev[0]-ev[1])/thermal):.1e}")
print("all tests passed")
```

Running it gives:

```
largest deviation from the rule, N=2..8, random hoppings: 4.3e-15
layers N = 4, one-layer gap = 1.9 eV, spacing = 0.53 nm
hoppings: t_v = 0.3 eV, t_c = -0.5 eV
n=1: E_v = 0.485 eV, E_c = 1.091 eV, E_nn = 0.606 eV, strength = 1.000 p^2
n=2: E_v = 0.185 eV, E_c = 1.591 eV, E_nn = 1.406 eV, strength = 1.000 p^2
n=3: E_v = -0.185 eV, E_c = 2.209 eV, E_nn = 2.394 eV, strength = 1.000 p^2
n=4: E_v = -0.485 eV, E_c = 2.709 eV, E_nn = 3.194 eV, strength = 1.000 p^2
forbidden v1->c2 energy = 1.106 eV
forbidden v2->c1 energy = 0.906 eV
lowest allowed energy, 1 layer(s) = 1.900 eV
lowest allowed energy, 2 layer(s) = 1.100 eV
lowest allowed energy, 3 layer(s) = 0.769 eV
lowest allowed energy, 4 layer(s) = 0.606 eV
lowest allowed energy, 5 layer(s) = 0.514 eV
lowest allowed energy, 6 layer(s) = 0.458 eV
thick-film limit of the gap = 0.300 eV
contrast t_c = 0.5 eV: band-edge energy = 0.606 eV (dark)
contrast t_c = 0.5 eV: lowest bright energy = 1.576 eV
trial field = 1.0 MV/cm, potential step = 0.053 eV per layer
trial surface shift = 0.05 eV, surface dipole loss = 10%
trial 2nd-neighbour hop = 0.03 eV, antisym. interband hop = 0.05 eV
refractive index (rough) = 3.5, phase step = 1.04e-02 rad per layer
largest forbidden strength, in units of p^2:
  internal field: 6.01e-02 (v3->c4)
  surface-layer shift: 2.92e-03 (v1->c3)
  weaker surface dipole: 2.00e-03 (v2->c4)
  2nd-neighbour hop, valence: 4.72e-04 (v4->c2)
  antisym. interband hop, zone centre only: 1.36e-06 (v3->c1)
  phase of light, same photon energy for all transitions: 9.69e-05 (v2->c3)
field, v1->c2: direct = 0.0600 p^2, first order = 0.0639 p^2
field, v1->c1: remaining strength = 0.9392 p^2
same-layer electron-hole attraction (trial) = 0.1 eV
  largest forbidden pair strength = 1.32e-02 p^2 (v3->c1)
  strength of the v1->c1 pair = 1.098 p^2
kT at 300 K = 0.0259 eV, valence spacing E_v1-E_v2 = 0.300 eV
thermal factor exp(-spacing/kT) = 9.1e-06
all tests passed
```
